**Energy release rate of a crack kinking onto a weak plane**

The program examines the leading-order result $G_d/G_p=\cos^4(\omega/2)$, equal to $1/4$ at $\omega=90^\circ$, where $G_d$ and $G_p$ are the energy release rates of a short kink and of straight growth. It asserts that the tractions of the unkinked mode I field have the derived coefficients, that the opening kernel has no term linear in $\omega$, and that a straight extension recovers the applied stress intensity. It then solves the full kinked-crack integral equation at 30°, 60° and 90°. At 90° the full ratio is 0.259, which is 3.8% above the leading-order value. For an edge crack, Irwin's relation is compared with the energy of the opened crack in both modes. The worked example is a GaAs film on silicon with rough parameters and an assumed film toughness of 1.0 J/m², which is below the usual 1.4–1.7 J/m² for GaAs {110} cleavage. With this low value the film cracks and the deliberately weak interface starts to open, but a long delamination is not sustained. With the usual values the channelling energy of 1.31 J/m² would not crack the 1.5 µm film, so no kink would start. The last lines size elastic mismatch and cubic anisotropy for the same film.

## Verification by program

```python
# Result under test: a short kink at angle w from a mode I crack has, to leading
# order in w, kI = K cos^3(w/2), kII = K sin(w/2) cos^2(w/2), and therefore
# G_kink/G_straight = cos^4(w/2), which is 1/4 at 90 degrees.
# K, kI, kII: stress intensities; G: energy release rate; E' = E/(1-nu^2).
# Phi, Omega: complex stress potentials; crack faces lie on the negative real axis.
# A kink is a distribution of dislocations of strength a(t) at distance t from the
# corner; real a opens the kink, imaginary a shears it; burgers = 8 pi a / E'.
import numpy as np
from scipy.optimize import brentq

PI = np.pi


def free_potentials(z, s, A):
    """Dislocation at s in an unbounded solid: Phi, Phi', Omega, Omega' at z."""
    c = np.conj(s)
    d = np.conj(A) * (s - c)
    return (A / (z - s), -A / (z - s)**2,
            A / (z - c) + d / (z - c)**2,
            -A / (z - c)**2 - 2 * d / (z - c)**3)


def crack_image(z, s, A):
    """Part of the potentials that frees the faces of a semi-infinite crack."""
    c = np.conj(s)
    d = np.conj(A) * (s - c)
    rs, rc, rz = np.sqrt(s), np.sqrt(c), np.sqrt(z)
    P = (A * rs / (z - s) + A * rc / (z - c)
         + d * (rc / (z - c)**2 + 1 / (2 * rc * (z - c))))
    dP = (-A * rs / (z - s)**2 - A * rc / (z - c)**2
          - d * (2 * rc / (z - c)**3 + 1 / (2 * rc * (z - c)**2)))
    return P / rz, dP / rz - P / (2 * z * rz)


def near_crack(z, s, A):
    """Phi(z), Phi'(z), Omega(conj z) for a dislocation near the crack."""
    f, df, o, do = free_potentials(z, s, A)
    q, dq = crack_image(z, s, A)
    zc = np.conj(z)
    fc, _, oc, _ = free_potentials(zc, s, A)
    qc, _ = crack_image(zc, s, A)
    return (f - o + q) / 2, (df - do + dq) / 2, (oc - fc + qc) / 2


def near_surface(z, s, A):
    """The same for a half-plane Im z > 0 with a free surface on the real axis."""
    f, df, o, do = free_potentials(z, s, A)
    fc, _, oc, _ = free_potentials(np.conj(z), s, A)
    return f - o, df - do, oc - fc


def traction(z, w, potentials):
    """sigma_thetatheta + i sigma_rtheta on the ray at angle w."""
    f, df, oc = potentials
    return (f + np.conj(f)
            + np.exp(2j * w) * ((np.conj(z) - z) * df + np.conj(oc) - f))


def mode_one(r, w):
    """Traction of the unkinked crack with K = 1."""
    z = r * np.exp(1j * w)
    f = 1 / (2 * np.sqrt(2 * PI * z))
    return traction(z, w, (f, -f / (2 * z), 1 / (2 * np.sqrt(2 * PI * np.conj(z)))))


def kernel(r, t, a, w, green):
    z, s = r * np.exp(1j * w), t * np.exp(1j * w)
    return traction(z, w, green(z, s, a * np.exp(1j * w)))


def solve_cut(w, green, load, n, p=3):
    """Free a unit-length cut of the traction load(r).
    Returns kI + i kII and the first moment of the dislocation density."""
    th = (2 * np.arange(1, n + 1) - 1) * PI / (2 * n)
    ph = np.arange(1, n) * PI / n
    t = np.cos(th / 2)**(2 * p)
    r = np.cos(ph / 2)**(2 * p)
    dr = (p / 2) * np.cos(ph / 2)**(2 * p - 2)
    T1 = kernel(r[:, None], t[None, :], 1.0, w, green) * dr[:, None] * PI / n
    Ti = kernel(r[:, None], t[None, :], 1.0j, w, green) * dr[:, None] * PI / n
    bary = (-1.0)**np.arange(n) * np.sin(th)

    def end_value(u):
        q = bary / (u - np.cos(th))
        return q / q.sum()
    low, high, zero = end_value(-1.0), end_value(1.0), np.zeros(n)
    M = np.vstack([np.hstack([T1.real, Ti.real]), np.hstack([T1.imag, Ti.imag]),
                   np.hstack([low, zero]), np.hstack([zero, low])])
    q = -load(r) * dr
    g = np.linalg.solve(M, np.concatenate([q.real, q.imag, [0.0, 0.0]]))
    g = g[:n] + 1j * g[n:]
    k = np.conj(2 * PI * np.sqrt(2 * PI) * (high @ g) / np.sqrt(p))
    return k, (PI / n) * np.sum(g * t)


def leading(w):
    return np.cos(w / 2)**3 + 1j * np.sin(w / 2) * np.cos(w / 2)**2


# Test: the dislocation field leaves the crack faces free of traction.
zface = np.array([-0.7 + 1e-13j, -0.05 + 1e-13j, -3.0 - 1e-13j])
pf = near_crack(zface, 0.6 * np.exp(1.1j), 0.8 - 0.3j)
assert np.max(np.abs(pf[0] + pf[2])) < 1e-8

# Test: traction coefficients of the unkinked field.
for w in (0.2, 0.9, PI / 2, 2.0):
    assert abs(np.sqrt(2 * PI * 0.37) * mode_one(0.37, w) - leading(w)) < 1e-12

# Test: the opening kernel has no term linear in the kink angle.
rr = np.array([0.15, 0.4, 0.85])[:, None]
tt = np.array([0.05, 0.3, 0.6])[None, :]
straight_kernel = 2 * np.sqrt(tt) / (np.sqrt(rr) * (rr - tt))
dev = [np.max(np.abs(kernel(rr, tt, 1.0, w, near_crack) - straight_kernel))
       for w in (0.01, 0.02)]
assert dev[1] / dev[0] > 3.5 and dev[0] < 0.1

# Test: a straight extension must recover K = 1.
k0, _ = solve_cut(0.0, near_crack, lambda r: mode_one(r, 0.0), 100)
assert abs(k0 - 1) < 1e-3

# Full solution of the kinked crack against the leading order.
solved = {}
for deg in (30, 60, 90):
    w = np.radians(deg)
    solved[deg] = solve_cut(w, near_crack, lambda r: mode_one(r, w), 120)[0]
coarse = solve_cut(PI / 2, near_crack, lambda r: mode_one(r, PI / 2), 60)[0]
assert abs(coarse - solved[90]) < 2e-3
err = {d: abs(solved[d] - leading(np.radians(d))) for d in solved}
assert err[30] < 0.4 * err[60] and err[60] < err[90] < 0.04
ratio_lead = abs(leading(PI / 2))**2
ratio_full = abs(solved[90])**2
assert abs(ratio_lead - 0.25) < 1e-12 and 0.25 < ratio_full < 0.27

# Edge crack under uniform face load; the energy of the opened crack, which grows
# as depth squared, must give the same G as the stress intensity (both modes).
k_edge, mom = solve_cut(PI / 2, near_surface, lambda r: np.ones_like(r) + 0j, 120)
k_shear, mom2 = solve_cut(PI / 2, near_surface, lambda r: 1j * np.ones_like(r), 120)
Y = k_edge.real / np.sqrt(PI)
assert abs(k_edge.imag) < 1e-6 and 1.11 < Y < 1.13
assert abs(8 * PI * abs(mom) / abs(k_edge)**2 - 1) < 5e-3
assert abs(8 * PI * abs(mom2) / abs(k_shear)**2 - 1) < 5e-3


def mismatch(E_ahead, nu_ahead, E_cracked, nu_cracked):
    """Crack ending at right angles on an interface: stress exponent and the
    traction-based estimate of G_kink/G_straight."""
    mu = [E_ahead / (2 * (1 + nu_ahead)), E_cracked / (2 * (1 + nu_cracked))]
    kap = [3 - 4 * nu_ahead, 3 - 4 * nu_cracked]

    def force_disp(A, B, th, lam, m):
        a = A * np.exp(1j * lam * th)
        b = (lam * np.conj(A) * np.exp(1j * (2 - lam) * th)
             + np.conj(B) * np.exp(-1j * lam * th))
        return a + b, (kap[m] * a - b) * mu[1] / mu[m]

    def matrix(lam):
        cols = []
        for v in np.eye(6):
            f1, u1 = force_disp(v[0], v[1], PI / 2, lam, 0)
            A2, B2 = v[2] + 1j * v[3], v[4] + 1j * v[5]
            f2, u2 = force_disp(A2, B2, PI / 2, lam, 1)
            f3, _ = force_disp(A2, B2, PI, lam, 1)
            c = [f1 - f2, u1 - u2, f3]
            cols.append([x.real for x in c] + [x.imag for x in c])
        return np.array(cols).T
    lam = brentq(lambda x: np.linalg.det(matrix(x)), 0.4, 0.7, xtol=1e-12)
    v = np.linalg.svd(matrix(lam))[2][-1]
    side = abs(force_disp(v[0], v[1], PI / 2, lam, 0)[0])**2
    ahead = abs(force_disp(v[0], v[1], 0.0, lam, 0)[0])**2
    Ea, Ec = E_ahead / (1 - nu_ahead**2), E_cracked / (1 - nu_cracked**2)
    return 1 - lam, side / ahead * (1 + Ea / Ec) / 2


def cubic_crack(C11, C12, C44):
    """Vertical {110} crack running along [001] onto an (001) plane: leading-order
    energy ratio and the effective modulus K^2/G for straight growth."""
    S = np.linalg.inv([[C11, C12], [C12, (C11 + C12) / 2 + C44]])
    s11, s22, s12, s66 = S[0, 0], S[1, 1], S[0, 1], 1 / C44
    roots = np.roots([s11, 0, 2 * s12 + s66, 0, s22])
    m1, m2 = roots[roots.imag > 0]
    f = m1 * m2 / (m1 - m2)
    kI = (f * (np.sqrt(m2) - np.sqrt(m1))).real
    kII = (f * (1 / np.sqrt(m1) - 1 / np.sqrt(m2))).real
    B1 = np.sqrt(np.sqrt(s22 / s11) + (2 * s12 + s66) / (2 * s11))
    B2 = np.sqrt(np.sqrt(s11 / s22) + (2 * s12 + s66) / (2 * s22))
    comp = np.sqrt(s11 * s22 / 2)
    side = (kI**2 * comp + kII**2 * s22 / np.sqrt(2)) * B2
    return side / (comp * B1), 1 / (comp * B1)


# Tests: both extensions return to the homogeneous isotropic result.
lam_h, ratio_h = mismatch(100.0, 0.25, 100.0, 0.25)
assert abs(lam_h - 0.5) < 1e-8 and abs(ratio_h - 0.25) < 1e-6
assert abs(cubic_crack(3.0, 1.0, 1.001)[0] - 0.25) < 2e-3

# Worked example: GaAs film on silicon, rough values (GPa, K, m, J/m^2); the film
# toughness is assumed low, below the usual 1.4-1.7 J/m^2 for GaAs {110} cleavage.
C11, C12, C44 = 119.0, 54.0, 59.0
E_film, nu_film, E_sub, nu_sub = 115.0, 0.24, 160.0, 0.22
d_alpha, cooling, h = 3.0e-6, 625.0, 1.5e-6
tough_film, tough_sub, tough_int, step = 1.0, 3.0, 0.4, 10e-9
biaxial = C11 + C12 - 2 * C12**2 / C11
sigma = biaxial * 1e9 * d_alpha * cooling
Ep = E_film * 1e9 / (1 - nu_film**2)
K_film = Y * sigma * np.sqrt(PI * h)
G_pen = K_film**2 / Ep
G_def, G_def_full = ratio_lead * G_pen, ratio_full * G_pen
G_chan = G_pen / 2
G_long = sigma**2 * h / (2 * Ep)
# Test: long delamination from elastic energies before and after release.
Ey = E_film * 1e9
before = h * sigma**2 * (1 - nu_film) / Ey
after = h * (sigma * (1 - nu_film))**2 / (2 * Ey)
assert abs((before - after) / G_long - 1) < 1e-12
# Test: channelling energy as the average over successive crack depths.
depths = (np.arange(400) + 0.5) * h / 400
assert abs(np.mean((Y * sigma)**2 * PI * depths / Ep) / G_chan - 1) < 1e-10
assert G_chan > tough_film and G_pen < tough_sub
assert G_long < tough_int < G_def
cool_min = cooling * np.sqrt(tough_film / G_chan)
exponent, ratio_mis = mismatch(E_sub, nu_sub, E_film, nu_film)
ratio_cub, E_cub = cubic_crack(C11, C12, C44)

print("KINK: leading order (LO) and full solution, K = 1")
for deg in (30, 60, 90):
    a, b = leading(np.radians(deg)), solved[deg]
    print(f"{deg} deg LO   kI, kII, G ratio: {a.real:.4f} {a.imag:.4f} {abs(a)**2:.4f}")
    print(f"{deg} deg full kI, kII, G ratio: {b.real:.4f} {b.imag:.4f} {abs(b)**2:.4f}")
print(f"mode angle at 90 deg, LO: {np.degrees(np.angle(leading(PI/2))):.1f} deg")
print(f"mode angle at 90 deg, full: {np.degrees(np.angle(solved[90])):.1f} deg")
print(f"full/LO energy ratio at 90 deg: {ratio_full/ratio_lead:.3f}")
print(f"change of full kink intensity, 60 to 120 nodes: {abs(coarse-solved[90]):.1e}")
print(f"straight extension recovers K to: {abs(k0-1):.1e}")
print(f"kernel deviation ratio, angle doubled: {dev[1]/dev[0]:.2f}")
print(f"edge-crack factor Y: {Y:.4f}")
print("EXAMPLE: GaAs film on Si, rough input values")
print(f"cubic constants C11, C12, C44: {C11:.0f} {C12:.0f} {C44:.0f} GPa")
print(f"film E, nu: {E_film:.0f} GPa, {nu_film:.2f}")
print(f"substrate E, nu: {E_sub:.0f} GPa, {nu_sub:.2f}")
print(f"expansion difference: {d_alpha:.1e} 1/K")
print(f"cooling span: {cooling:.0f} K")
print(f"film thickness: {h*1e6:.2f} um")
print(f"toughness film: {tough_film:.2f} J/m2")
print(f"toughness substrate: {tough_sub:.2f} J/m2")
print(f"toughness interface: {tough_int:.2f} J/m2")
print(f"biaxial modulus: {biaxial:.1f} GPa")
print(f"plane-strain modulus of film: {Ep/1e9:.1f} GPa")
print(f"film stress: {sigma/1e6:.1f} MPa")
print(f"K at interface: {K_film/1e6:.3f} MPa m^0.5")
print(f"G penetration: {G_pen:.3f} J/m2")
print(f"G deflection, LO: {G_def:.3f} J/m2")
print(f"G deflection, full: {G_def_full:.3f} J/m2")
print(f"G channelling: {G_chan:.3f} J/m2")
print(f"G long delamination: {G_long:.3f} J/m2")
print(f"toughness ratio interface/substrate: {tough_int/tough_sub:.3f}")
print(f"largest interface toughness for deflection, LO: {ratio_lead*tough_sub:.3f} J/m2")
print(f"smallest cooling span that cracks film: {cool_min:.0f} K")
print("NEGLECTED EFFECTS")
print(f"long delamination / penetration G: {G_long/G_pen:.3f}")
print(f"mismatch: stress exponent at tip: {exponent:.4f}")
print(f"mismatch: estimated G ratio: {ratio_mis:.3f}")
print(f"mismatch: step length taken: {step*1e9:.0f} nm")
print(f"mismatch: factor (step/h)^(1-2*exponent): {(step/h)**(1-2*exponent):.3f}")
print(f"cubic anisotropy: G ratio, LO: {ratio_cub:.3f}")
print(f"cubic anisotropy: effective modulus K^2/G: {E_cub:.1f} GPa")
print(f"cubic anisotropy: factor on G penetration: {Ep/1e9/E_cub:.3f}")
print("done: every assertion held")
```

It prints:

```
KINK: leading order (LO) and full solution, K = 1
30 deg LO   kI, kII, G ratio: 0.9012 0.2415 0.8705
30 deg full kI, kII, G ratio: 0.9017 0.2402 0.8709
60 deg LO   kI, kII, G ratio: 0.6495 0.3750 0.5625
60 deg full kI, kII, G ratio: 0.6557 0.3693 0.5662
90 deg LO   kI, kII, G ratio: 0.3536 0.3536 0.2500
90 deg full kI, kII, G ratio: 0.3719 0.3481 0.2594
mode angle at 90 deg, LO: 45.0 deg
mode angle at 90 deg, full: 43.1 deg
full/LO energy ratio at 90 deg: 1.038
change of full kink intensity, 60 to 120 nodes: 2.8e-06
straight extension recovers K to: 9.4e-13
kernel deviation ratio, angle doubled: 8.00
edge-crack factor Y: 1.1215
EXAMPLE: GaAs film on Si, rough input values
cubic constants C11, C12, C44: 119 54 59 GPa
film E, nu: 115 GPa, 0.24
substrate E, nu: 160 GPa, 0.22
expansion difference: 3.0e-06 1/K
cooling span: 625 K
film thickness: 1.50 um
toughness film: 1.00 J/m2
toughness substrate: 3.00 J/m2
toughness interface: 0.40 J/m2
biaxial modulus: 124.0 GPa
plane-strain modulus of film: 122.0 GPa
film stress: 232.5 MPa
K at interface: 0.566 MPa m^0.5
G penetration: 2.625 J/m2
G deflection, LO: 0.656 J/m2
G deflection, full: 0.681 J/m2
G channelling: 1.313 J/m2
G long delamination: 0.332 J/m2
toughness ratio interface/substrate: 0.133
largest interface toughness for deflection, LO: 0.750 J/m2
smallest cooling span that cracks film: 546 K
NEGLECTED EFFECTS
long delamination / penetration G: 0.127
mismatch: stress exponent at tip: 0.4678
mismatch: estimated G ratio: 0.300
mismatch: step length taken: 10 nm
mismatch: factor (step/h)^(1-2*exponent): 0.724
cubic anisotropy: G ratio, LO: 0.254
cubic anisotropy: effective modulus K^2/G: 132.1 GPa
cubic anisotropy: factor on G penetration: 0.924
done: every assertion held
```
